\section*{Question}

\textbf{How does a dopant profile through the thickness bow a free crystal?}

I have a $c$-plane GaN plate, grown by hydride vapour epitaxy and separated from its substrate. It was grown in two steps, with more carbon in the second step than in the first. Suppose that the carbon changes the in-plane lattice constant in proportion to its density. There is no substrate and no thin film here, just one crystal whose natural lattice constant varies with depth.

How do I get the curvature from the profile $N(z)$, and which way does the plate bend? I have also been told that a linear profile bends the plate without any stress. How can a crystal be bent and unstressed, and what stress does my two-step profile leave?

\section*{Answer}

The curvature is set by the first moment of the profile about the mid-plane, and the stress by the part of the profile that a straight line cannot fit. For a slightly deformed plate with uniform elastic constants, both results follow from three requirements: Hooke's law holds in each layer, the layers fit together into one continuous body, and the plate is free, with no body force, no traction on its faces and no resultant force or moment per unit length of its rim.

\subsection*{Premises and conventions}

\begin{enumerate}
\item \emph{Geometry.} The crystal is a circular plate of radius $R$ and thickness $h\ll R$. The $z$ axis is the $c$ axis and the growth direction; the bottom face is $z=0$ and the top face is $z=h$. Displacements $u_i$ are measured from the flat, undoped, unstressed crystal. Tensile strain and tensile stress are positive.

\item \emph{Dopant strain.} The density $N(z)$ is fixed, piecewise smooth and independent of $x$ and $y$. A small piece with density $N$, cut out and left free, would have the strain $sN$ in every in-plane direction, the strain $s_cN$ along $c$, and no shear. The coefficients $s$ and $s_c$ are constants with the dimension of volume, and $s<0$ means that the dopant contracts the lattice in the plane. There is no other source of stress-free strain.

\item \emph{Elasticity.} The crystal is coherent, with no slip or cracks, so the displacement is continuous. It is a stable, linearly elastic solid of hexagonal symmetry whose constants $C_{ij}$ do not depend on $N$ or $z$. Piezoelectric coupling is left out of the model.

\item \emph{Free plate.} No body force acts, and both faces are free of traction. On the rim we require the resultant force and the resultant moment per unit length to vanish. By Saint-Venant's principle, the stresses so found refer to points whose distance from the rim is large compared with $h$.

\item \emph{Small deformation.} The strain is taken to first order in the displacement gradients,
\begin{equation}
\varepsilon_{ij}=\tfrac12\left(\partial_i u_j+\partial_j u_i\right).
\label{eq:strain}
\end{equation}
\end{enumerate}

The dopant strain and the elastic constants are unchanged by translations in the plane and by rotations about $z$. We therefore look for a solution with the same symmetry: all strains depend on $z$ alone, $\varepsilon_{xx}=\varepsilon_{yy}\equiv\varepsilon(z)$, and $\varepsilon_{xy}=0$. The steps below construct such a solution and show that it meets every premise.

\subsection*{Step 1: the stress in one layer}

Stress is produced by the elastic strain $e_{ij}$, which is the total strain minus the strain that the layer would take if it were free:
\begin{equation}
e_{xx}=e_{yy}\equiv e=\varepsilon-sN,\qquad e_{zz}=\varepsilon_{zz}-s_cN .
\end{equation}
For a hexagonal crystal with $c$ along $z$, Hooke's law gives
\begin{align}
\sigma_{xx}=\sigma_{yy}&=(C_{11}+C_{12})\,e+C_{13}\,e_{zz},\label{eq:hookex}\\
\sigma_{zz}&=2C_{13}\,e+C_{33}\,e_{zz},\label{eq:hookez}
\end{align}
together with $\sigma_{xz}=2C_{44}\varepsilon_{xz}$, $\sigma_{yz}=2C_{44}\varepsilon_{yz}$ and $\sigma_{xy}=0$.

Since the stresses depend on $z$ alone, the equilibrium equations $\sum_j\partial_j\sigma_{ij}=0$ reduce to $d\sigma_{iz}/dz=0$. The three components $\sigma_{iz}$ are thus constant through the thickness. They vanish on the free faces, so they vanish throughout. It follows that $\varepsilon_{xz}=\varepsilon_{yz}=0$, and Eq.~\eqref{eq:hookez} gives
\begin{equation}
e_{zz}=-\frac{2C_{13}}{C_{33}}\,e .
\label{eq:ezz}
\end{equation}
Inserting this in Eq.~\eqref{eq:hookex} leaves one equal-biaxial stress $\sigma\equiv\sigma_{xx}=\sigma_{yy}$:
\begin{equation}
\sigma(z)=M\left[\varepsilon(z)-sN(z)\right],\qquad
M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}} .
\label{eq:sigma}
\end{equation}
The elastic energy per volume is $\tfrac12(\sigma_{xx}e_{xx}+\sigma_{yy}e_{yy})=Me^2$, so the biaxial modulus $M$ of a stable crystal is positive. The coefficient $s_c$ does not appear in Eq.~\eqref{eq:sigma}, because each layer is free to change its thickness.

\subsection*{Step 2: the layers must fit together}

The function $\varepsilon(z)$ has to come from a continuous displacement field. By Eq.~\eqref{eq:strain}, the condition $\varepsilon_{xz}=0$ reads $\partial_z u_x=-\partial_x u_z$. Differentiate it once with respect to $x$, and then once more with respect to $z$:
\begin{equation}
\frac{d\varepsilon}{dz}=-\frac{\partial^2u_z}{\partial x^2},\qquad
\frac{d^2\varepsilon}{dz^2}=-\frac{\partial^2\varepsilon_{zz}}{\partial x^2}=0 .
\label{eq:compat}
\end{equation}
The last equality holds because $\varepsilon_{zz}$ does not depend on $x$. Hence $\varepsilon$ is linear in $z$ wherever $N$ is smooth.

Across a plane where $N$ jumps, $u_x$ and $u_z$ are continuous at every $x$, and so are their derivatives along the plane. Both $\varepsilon=\partial_xu_x$ and $d\varepsilon/dz=-\partial_x^2u_z$ are therefore continuous there. A single straight line serves for the whole thickness:
\begin{equation}
\varepsilon(z)=\varepsilon_0+\kappa\left(z-\frac h2\right),
\label{eq:line}
\end{equation}
with two constants $\varepsilon_0$ and $\kappa$ still to be found.

A displacement field that produces these strains is
\begin{equation}
u_x=x\,\varepsilon(z),\qquad u_y=y\,\varepsilon(z),\qquad
u_z=-\frac{\kappa}{2}\left(x^2+y^2\right)+\int_0^z\varepsilon_{zz}(z')\,dz' ,
\label{eq:disp}
\end{equation}
where $\varepsilon_{zz}=s_cN+e_{zz}$, with $e_{zz}$ from Eq.~\eqref{eq:ezz}. Differentiation returns the three normal strains. The shears vanish as required: $2\varepsilon_{xz}=\kappa x-\kappa x=0$, likewise $\varepsilon_{yz}=0$, and $\varepsilon_{xy}=0$ because $u_x$ does not depend on $y$ nor $u_y$ on $x$.

Equation~\eqref{eq:disp} gives $\kappa$ its meaning and fixes its sign. Each lattice plane $z=\text{const}$ is bent into the surface $u_z=\text{const}-\kappa r^2/2$, with $r^2=x^2+y^2$, whose radius of curvature is $1/|\kappa|$. \textbf{Positive $\kappa$ means that the top face is convex, like a dome; negative $\kappa$ means that it is concave, like a bowl.} We define the bow $b$ as the height of the centre above the rim:
\begin{equation}
b=u_z(r=0)-u_z(r=R)=\frac{\kappa R^2}{2}.
\label{eq:bow}
\end{equation}

Among the quadratic terms that premise 5 drops from the radial strain is $\tfrac12(\partial_ru_z)^2=\kappa^2r^2/2$. At the rim, its ratio to the bending strain $|\kappa|h/2$ of a face is $|\kappa|R^2/h=2|b|/h$. We accordingly take premise 5 to include the condition $2|b|\ll h$.

\subsection*{Step 3: no net force and no net moment}

On the rim, with outward normal $\mathbf n$ in the plane, the traction is $\sigma(z)\,\mathbf n$. Premise 4 then requires
\begin{equation}
\int_0^h\sigma\,dz=0,\qquad \int_0^h\sigma\left(z-\frac h2\right)dz=0 .
\label{eq:balance}
\end{equation}
Insert Eqs.~\eqref{eq:sigma} and \eqref{eq:line}, and use the two integrals
\begin{equation}
\int_0^h\left(z-\frac h2\right)dz=0,\qquad
\int_0^h\left(z-\frac h2\right)^2dz=\frac{h^3}{12}.
\end{equation}
The first integral removes $\kappa$ from the force condition and $\varepsilon_0$ from the moment condition. Since $M$ is uniform, it stands outside the integrals:
\begin{align}
M\left[\varepsilon_0h-s\int_0^hN\,dz\right]&=0,\\
M\left[\kappa\,\frac{h^3}{12}-s\int_0^hN\left(z-\frac h2\right)dz\right]&=0 .
\end{align}
The first equation says that the mid-plane strain is set by the mean density,
\begin{equation}
\varepsilon_0=s\bar N,\qquad \bar N=\frac1h\int_0^hN\,dz .
\label{eq:eps0}
\end{equation}
The second gives the curvature:
\begin{equation}
\boxed{\;\kappa=\frac{12\,s}{h^3}\int_0^hN(z)\left(z-\frac h2\right)dz\;}
\label{eq:kappa}
\end{equation}
The modulus has cancelled, so the shape of the plate does not depend on the elastic constants. They remain in the stress,
\begin{equation}
\sigma(z)=M\left[s\bar N+\kappa\left(z-\frac h2\right)-sN(z)\right].
\label{eq:stress}
\end{equation}
Equations~\eqref{eq:disp} and \eqref{eq:eps0}--\eqref{eq:stress} satisfy Hooke's law, equilibrium, continuity and the conditions on the faces and the rim, so they solve the problem posed by premises 1--5.

\subsection*{Step 4: bent but unstressed}

For a linear profile with slope $dN/dz=G$, write $N=\bar N+G(z-h/2)$. The constant contributes nothing to Eq.~\eqref{eq:kappa}, and the linear term contributes $Gh^3/12$ to the integral. Thus
\begin{equation}
\kappa=s\,\frac{dN}{dz},\qquad \sigma(z)=0 .
\label{eq:linear}
\end{equation}
This is how the crystal can be bent and unstressed. Bending supplies an in-plane strain that is linear in $z$, and a linear profile asks for just such a strain. Every layer takes its own natural lattice constant, and the elastic strain is zero. In this case the rim is free of traction at every point.

The converse holds too. If $\sigma=0$ throughout and $s\neq0$, Eq.~\eqref{eq:stress} makes $N$ a linear function of $z$. Within the premises, the plate is therefore free of stress if and only if its profile is linear, a uniform profile being the case $G=0$.

For a general profile, consider the elastic energy per area as a function of the two constants in Eq.~\eqref{eq:line}:
\begin{equation}
U=M\int_0^h\left[\varepsilon_0+\kappa\left(z-\frac h2\right)-sN(z)\right]^2dz .
\end{equation}
The derivatives $\partial U/\partial\varepsilon_0$ and $\partial U/\partial\kappa$ are twice the two integrals in Eq.~\eqref{eq:balance}. The second derivatives, $2Mh$ and $Mh^3/6$, are positive and the mixed one is zero, so our solution is the minimum of $U$. Minimising $U$ is the same as fitting a straight line $N_{\rm fit}(z)$ to $N(z)$ by least squares. Hence
\begin{equation}
\kappa=s\,\frac{dN_{\rm fit}}{dz},\qquad \sigma=-Ms\left(N-N_{\rm fit}\right).
\end{equation}
The slope of the fit bends the plate, and the residual stresses it. For a profile symmetric about the mid-plane, the integrand of Eq.~\eqref{eq:kappa} is odd about $z=h/2$ and $\kappa=0$. Such a plate is flat, yet it is stressed unless $N$ is uniform. The bow by itself therefore does not determine the stress.

\subsection*{Step 5: steps in the profile}

The factor $z-h/2$ is the derivative of $-z(h-z)/2$, which vanishes on both faces. Integrating Eq.~\eqref{eq:kappa} by parts thus leaves no boundary term:
\begin{equation}
\kappa=s\int_0^h\frac{6z(h-z)}{h^3}\,\frac{dN}{dz}\,dz .
\label{eq:weight}
\end{equation}
The weight $6z(h-z)/h^3$ integrates to one. The curvature is $s$ times a weighted mean of the gradient, with the greatest weight at the mid-plane and zero weight at the faces. A jump $\Delta N_j$ at the height $z=f_jh$ adds a delta function of strength $\Delta N_j$ to $dN/dz$. A staircase profile therefore gives
\begin{equation}
\kappa=\frac{6s}{h}\sum_j\Delta N_j\,f_j(1-f_j).
\label{eq:stairs}
\end{equation}

Your crystal, grown in two steps, has the density $N_1$ for $0<z<a$ and $N_2$ for $a<z<h$. Define the fractional height of the interface and the misfit between the layers by
\begin{equation}
f=\frac ah,\qquad \eta=s\,(N_2-N_1).
\end{equation}
There is one jump, so Eqs.~\eqref{eq:eps0} and \eqref{eq:stairs} become
\begin{equation}
\varepsilon_0=sN_1+(1-f)\,\eta,\qquad \kappa=\frac{6\eta}{h}\,f(1-f).
\label{eq:two}
\end{equation}
At fixed $h$ and $\eta$, the magnitude of the curvature is greatest for $f=1/2$, where it equals $3|\eta|/(2h)$. A linear ramp from $N_1$ at the bottom to $N_2$ at the top gives $\kappa=\eta/h$ by Eq.~\eqref{eq:linear}, so the step bends the plate $6f(1-f)$ times as much as the ramp.

Substituting Eq.~\eqref{eq:two} in Eq.~\eqref{eq:stress} gives the stress in the two layers:
\begin{equation}
\frac{\sigma(z)}{M\eta}=6f(1-f)\left(\frac zh-\frac12\right)+
\begin{cases}1-f, & 0<z<a,\\ -f, & a<z<h.\end{cases}
\label{eq:twostress}
\end{equation}
It is linear in each layer, with the same slope $M\kappa$, and it jumps by $-M\eta$ on crossing the interface upwards. Its extremes lie at the ends of the two layers:
\begin{align}
\sigma(0)&=M\eta\,(1-f)(1-3f),\label{eq:sbot}\\
\sigma(a^-)&=M\eta\,(1-f)(1-3f+6f^2),\\
\sigma(a^+)&=-M\eta\,f\,(4-9f+6f^2),\\
\sigma(h)&=M\eta\,f\,(2-3f).\label{eq:stop}
\end{align}
Both quadratic factors have negative discriminants and are positive for all $f$. The stress just below the interface thus has the sign of $\eta$, and the stress just above it has the opposite sign. The stress on the bottom face changes sign at $f=1/3$, and that on the top face at $f=2/3$. At fixed $f$ and $\eta$, a thicker plate has a smaller curvature, in proportion to $1/h$, but the same four stresses.

For a thin top layer of thickness $t=(1-f)h$, let $f\to1$. The stress in that layer tends to $\sigma_t=-M\eta$, and to first order in $t/h$ Eq.~\eqref{eq:two} reduces to
\begin{equation}
\kappa=\frac{6\eta t}{h^2}=-\frac{6\sigma_t\,t}{Mh^2}.
\end{equation}
This is Stoney's formula in our sign convention: a thin top layer in tension makes the top face concave.

\subsection*{Numerical illustration: carbon in GaN}

Take a plate of thickness $h=400\ \mu\mathrm{m}$ and radius $R=25\ \mathrm{mm}$. The first growth step supplies $a=300\ \mu\mathrm{m}$ with $N_1=1.0 \times 10^{18}\ \mathrm{cm^{-3}}$, and the second supplies the rest with $N_2=1.0 \times 10^{19}\ \mathrm{cm^{-3}}$, so that $f=0.75$.

For the strain coefficient we assume $s=-1.0 \times 10^{-24}\ \mathrm{cm^3}$, a model in which carbon contracts the lattice. For the stiffness we use the compiled GaN values $C_{11}=390\ \mathrm{GPa}$ and $C_{33}=398\ \mathrm{GPa}$ (Oses 2018), with the assumed values $C_{12}=140\ \mathrm{GPa}$ and $C_{13}=100\ \mathrm{GPa}$. Equation~\eqref{eq:sigma} then gives $M=480\ \mathrm{GPa}$. The results below belong to this model: the curvature rests on the assumed $s$, and the stresses also on the assumed $C_{12}$ and $C_{13}$.

The misfit is $\eta=-9.0 \times 10^{-6}$, and Eqs.~\eqref{eq:two} and \eqref{eq:bow} give
\begin{equation}
\kappa=-0.0253\ \mathrm{m^{-1}},\qquad
\frac1{|\kappa|}=39.5\ \mathrm{m},\qquad
b=-7.91\ \mu\mathrm{m}.
\end{equation}
The curvature is negative: the more heavily doped top layer is the more contracted one, and the growth face is concave. The ratio $2|b|/h=0.040$ meets the small-deformation condition of Step 2.

The stress scale is $M\eta=-4.32\ \mathrm{MPa}$, and Eqs.~\eqref{eq:sbot}--\eqref{eq:stop} give the following values.

\begin{center}
\begin{tabular}{lrl}
\hline
Position & $\sigma$ (MPa) & State\\
\hline
Bottom face & $1.35$ & tension\\
Just below the interface & $-2.29$ & compression\\
Just above the interface & $2.02$ & tension\\
Top face & $0.81$ & tension\\
\hline
\end{tabular}
\end{center}

The heavily doped layer is in tension throughout, and the stress of largest magnitude is the compression just below the interface. If the same two densities were joined by a linear ramp across the whole thickness, the bow would be $-7.03\ \mu\mathrm{m}$ and the stress would vanish. Grading the profile of this plate thus removes all of its stress while leaving $89$ per cent of its bow.